Why strain energy saturates in a mismatched pillar on a substrate

**1. What dimensions fix, and what they leave open**

A cylindrical pillar of radius R, diameter D = 2R and height h grows coherently on a thick substrate. Its stress-free lattice is larger than the substrate's by a fraction f, the misfit. Both materials are taken as linear, isotropic and equal in shear modulus μ and Poisson ratio ν. The side wall and top are free.

Linear elasticity contains no length of its own. The stress is proportional to μf, the energy density to μf², and R is the natural unit of length, so

E(h) = μ f² R³ e(h/R),

where e depends also on ν. A dislocation brings in one new length, its Burgers vector b. The energy it gains from the misfit stress is linear in both f and b, while its own energy is quadratic in b:

gain = μ f b R² φ(h/R), cost ~ μ b² R × (a logarithm of R/b).

If φ stays bounded as h grows, the gain falls faster than the cost as R shrinks, and narrow pillars are protected. Dimensions alone cannot show this: e and φ could grow in proportion to h/R, as they do when nothing relaxes. The cause of saturation has to come from mechanics.

**2. First contribution: the misfit strain**

Suppose the pillar is held to the substrate's lattice spacing at every height. Its in-plane elastic strain is then −f in both directions, and σ_zz = 0 because the top is free. With Young's modulus Y = 2μ(1+ν), Hooke's law for equal in-plane stresses gives −f = (1−ν)σ/Y, so

σ = −M f, M = 2μ(1+ν)/(1−ν).

The energy density is ½(2σ)(−f) = M f², and the total is

E_film = πR² M f² h.

This is the energy of a piece of wide film, and it grows without limit. A pillar differs in that its free side wall lets upper layers expand towards their natural size.

**3. Second contribution: the shear that pays for release**

Layers at different heights can expand by different amounts only if the material between them shears. To weigh the two costs, hold the substrate rigid and try, in the pillar,

u_r = f r [1 − s(z)], s(0) = 1.

The elastic strain is the total strain minus the stress-free strain f. Hence ε_rr = ε_θθ = f(1−s) − f = −f s. Choose u_z as a function of z alone, with elastic strain ε_zz = 2νfs/(1−ν), which makes σ_zz = 0. The misfit part of the energy density is then M f² s².

The shear strain is γ = ∂u_r/∂z = −f r s′. Its energy per unit height is

½ μ f² s′² ∫₀^R r² 2πr dr = πR² f² (μR²/4) s′².

Adding both parts,

E_trial = πR² f² ∫₀^h [M s² + (μR²/4) s′²] dz.

The factor R² in the second term carries the explanation: a narrow pillar needs little edge displacement to relax, so it can relax over a short height.

Define λ² = μR²/(4M). The integral becomes M∫(s² + λ²s′²)dz. A small change δs, with δs(0) = 0, changes it by

2M λ² s′(h) δs(h) + 2M ∫₀^h (s − λ²s″) δs dz.

This vanishes for every δs if λ²s″ = s and s′(h) = 0, so

s = cosh[(h−z)/λ] / cosh(h/λ).

The quadratic form is positive, so this is its minimum. Integrating s′² by parts and using s = λ²s″ leaves −Mλ²s′(0) = Mλ tanh(h/λ).

The true elastic energy is the minimum over all admissible displacements, including those that deform the substrate. The trial value therefore lies above it:

E(h) ≤ πR² M f² λ tanh(h/λ), λ = (R/2)√(μ/M).

For h ≪ λ, tanh(h/λ) ≈ h/λ and the bound returns to the film energy. For h ≫ λ it becomes

E ≤ (π/2) √(Mμ) f² R³,

with no h in it.

The true energy also cannot decrease with height. Take the equilibrium displacement of a taller pillar and discard everything above h. What remains is admissible for the shorter pillar and has no more energy than before, because the energy density is nowhere negative. So E(h) is no larger than the taller pillar's energy. A quantity that never decreases and is bounded must approach a limit, which proves saturation within this model.

**4. Weighing the two: a 10 nm pillar**

The example is a silicon-rich SiGe pillar on silicon, with rough parameters f = 0.01, μ = 65 GPa, ν = 0.22 and R = 10 nm. Then M = 203 GPa, the film stress Mf is 2.03 GPa, and λ = 0.283R = 2.8 nm.

A finite-element solution that lets the substrate deform gives these energies in eV:

h = 1 nm: pillar 26.5, film 39.9
h = 4 nm: pillar 41.5, film 159.5
h = 10 nm: pillar 43.9, film 398.7
h = 20 nm: pillar 44.9, film 797.4
h = 40 nm: pillar 44.9, film 1594.8

The limit follows from the scaling law. Since 1 GPa nm³ = 6.24 eV,

μf²R³ = 65 × 10⁻⁴ × 1000 = 6.5 GPa nm³ = 40.6 eV,

and the computed e = 1.1075 gives 44.9 eV. The finite mesh and substrate make this value about 0.5% too high, so its last digit is not significant. The rigid-substrate bound is 112.7 eV, about 2.5 times larger. It establishes saturation but is not an estimate of the value.

The energy reaches 90% of its limit at h = 0.15D and 98% at h = 0.5D. At h = D the computed energy equals the limit to within the numerical error of about half a percent, and most of the saturation comes much earlier. The 99% point lies near 12 nm, or h ≈ 0.6D. In the 40 nm pillar, only 2 to 3 × 10⁻⁵ of the energy lies above z = D.

The approach to the limit is not a single smooth exponential. The energy almost levels off near 4–5 nm, then rises by a further 8%. The calculation does not isolate the cause of this plateau.

**5. What a dislocation gains**

Place a straight edge dislocation in the interface along a diameter, the y axis, with b along x. To relieve compression, remove a sheet of thickness b from the pillar above the line and close the gap.

The interaction energy is the cross term ∫σ:ε^d dV, where σ is the misfit stress and ε^d the dislocation's elastic strain. Because σ is in equilibrium, this becomes a surface integral. Free surfaces contribute nothing, and only the two faces of the cut at x = 0 remain. Their outward normals are opposite, so

E_int = −∫σ_xx (u_x⁺ − u_x⁻) dA.

Closing the gap moves the right face towards the left, so u_x⁺ − u_x⁻ = −b. With F = −∫σ_xx dA, the compressive force across the vertical mid-plane of the pillar,

E_int = −bF.

The gain is bF. In a film, the force per unit length of line is Mfh, which rises with every added layer. In a tall pillar the compression is concentrated near the interface. At h = 2R, the part above z = R even carries a weak net tension across the mid-plane. Raising h from 2R to 4R leaves F unchanged within the numerical error.

Force balance gives a second way to compute F. The half-pillar x > 0 is pushed outwards by F across the mid-plane. The only other surface that can carry force is its half of the interface, so

F = ∫τ_xz dA = 2∫₀^R τ_rz r dr,

where the 2 is the integral of cos θ from θ = −π/2 to π/2. The two sides, computed separately at h = R, agree to 1%. This balance checks F but does not by itself limit it. The interface area is the same at every height, so F levels off only because the shear force on that area stops growing in tall pillars.

The computed φ = F/(μfR²) is 0.867 at both h = 2R and h = 4R; a converged mesh lowers it by about 0.003, or 0.3%, which can shift the last digit of some results below but not the conclusions. For the tall 10 nm pillar with b = 0.39 nm,

bF = 65 × 0.01 × 0.39 × 100 × 0.867 = 22.0 GPa nm³ = 137 eV.

**6. What a dislocation must cost**

To show that a dislocation does not pay, a lower bound on its energy is enough. Slice the body normal to the line. In each slice keep only a disc of radius ρ around the line that fits inside the body, and leave out a core of radius r₀. Discarding material cannot raise the energy. Minimizing the energy density over the strain components involving y lowers it further and leaves plane-stress elasticity in the slice.

For a given displacement jump, the energy of this hollow disc is least when it is in equilibrium with free edges, because any further single-valued displacement then adds only its own positive energy. With the polar angle θ measured from the x axis, try

σ_rr = −T sin θ, σ_rθ = T cos θ, σ_θθ = H sin θ,
T = d/r − 2Ar + 2B/r³, H = −d/r + 6Ar + 2B/r³.

These satisfy equilibrium. The edges are free if T = 0 at r₀ and ρ, which gives 2A = d/S and 2B = −d r₀²ρ²/S, with S = ρ² + r₀².

The constant d follows from the displacement jump. Write

u_r = βθ cos θ + U(r) sin θ, u_θ = −βθ sin θ + V(r) cos θ, β = b/2π,

so that u_x jumps by b in one circuit. The strain amplitudes are

e_r = U′, e_θ = (U−V−β)/r, g = V′ + (U−V+β)/r.

Eliminating U and V gives

2β = r(r e_θ′ − e_r + g).

Plane-stress Hooke's law reads e_r = −(T+νH)/Y, e_θ = (H+νT)/Y and g = 2(1+ν)T/Y. On insertion, the A and B terms cancel and the d terms give 2β = 4d/Y. Hence d = Yb/4π = μ(1+ν)b/2π.

The energy per length is half the work done on the cut, ½b∫T dr. With q = ρ/r₀,

w = ½bd [ln q − (ρ²−r₀²)/2S − (ρ²−r₀²)/2S]
= [μ(1+ν)b²/4π] [ln q − (q²−1)/(q²+1)].

For a central line and h ≥ R, the disc radius at position y is ρ = √(R²−y²). Since (q²−1)/(q²+1) < 1, the last bracket exceeds ln q − 1. Using

∫ ln√(R²−y²) dy = 2R[ln(2R) − 1], from −R to R,

the cost obeys

cost ≥ [μ(1+ν)b²/4π] 2R [ln(2R/r₀) − 2].

Take r₀ = b/4 = 0.0975 nm. For R = 10 nm the last bracket is ln(205) − 2 = 3.32, and the cost is at least 398 eV. The gain was 137 eV, so this dislocation would raise the energy of the tall pillar.

**7. The balance and its safe radius**

Equating the tall-pillar gain to the cost bound and dividing by μbR gives

R = [(1+ν)b/(2πφf)] [ln(2R/r₀) − 2].

The prefactor is 1.22 × 0.39/(6.283 × 0.867 × 0.01) = 8.7 nm, and iteration gives R ≈ 41 nm. Intermediate heights are more demanding. At h = 0.2R the force has already reached 81% of its limit, while the largest disc has only radius 0.2R, which weakens the cost bound.

A comparison over sampled heights and line positions, from the centre to 0.8R, puts the safe radius at about 35 nm, or a diameter of 70 nm. The tightest case is a line at or close to the centre, within about 0.1R, at a height near 0.2R. For the 10 nm pillar, the largest gain-to-cost ratio at the sampled heights is 0.52. It occurs at the lowest of them, 0.5 nm, and the ratio is larger for still flatter pillars, where a continuum estimate means little.

The condition is sufficient, not necessary. At R = 70 nm and h = 4R, the gain of 6.7 keV exceeds the cost bound of 4.4 keV. The guarantee is lost, but this does not prove that a dislocation forms, because the true cost is higher than the bound.

The wide-film limit shows what the side wall contributes. Per unit length, Mfh must stay below [μ(1+ν)b/4π][ln(h/r₀) − 1], which guarantees coherence against this dislocation only up to h ≈ 2.9 nm. For R = 70 nm the corresponding height for the central line is about 3.6 nm. For R = 140 nm it is about 3.2 nm, closer to the film value.

Halving the misfit to 0.005 raises the safe radius to about 90 nm. This is more than double because the logarithm grows with R.

**8. How far the result carries to real pillars**

A misfit near 1% corresponds to roughly a quarter germanium in SiGe on silicon. Real crystals of this kind are cubic, not isotropic. Scaling only the misfit force to a rough (001) biaxial modulus of 180 GPa moves the safe radius from 35 to 41 nm. Changing the core radius from b/4 to b/3 or b/6 gives 30 or 41 nm. A rough thermal misfit of 0.0006, added with the unfavourable sign, gives 32 nm. A surface stress of about 1 N/m on the side wall would produce a radial stress of about 5% of Mf and an axial stress of about 10% at R = 10 nm. These estimates vary one setting at a time and support a figure of a few tens of nanometres, not a sharp threshold.

Dislocations whose Burgers vector lies at 60° to the line are also possible in these crystals. Half of b then acts across the central plane, while the usual line energy is 1 − ν/4 times that of the edge type. For a line through the centre, the gain-to-cost ratio is therefore about 0.53 of the edge value. That factor is an estimate, not a bound. The slice argument of section 6 keeps only the edge part of b, which gives 3/4 of the edge cost and a ratio of 2/3. Off centre, the vertical part of b also gains energy from the shear stress. At 0.8R the ratio can then come close to the edge value at the same position with the usual line energy, and exceed it with the factor 3/4. The safe radius for 60° lines out to 0.8R is about 60 nm with the usual line energy and about 43 nm with the factor 3/4, so the edge dislocation, at 35 nm, still sets the smaller one.

As a design rule, a radius between about 2 and 30 nm keeps this model pillar coherent against one added straight interface dislocation, for the stated misfit, the core radii tried and heights of at least 1 nm. The upper figure has almost no margin for the largest core tried, b/3, and adding the thermal misfit to that case lowers it to about 28 nm. For pillars only a few atomic layers high, or with a radius below about 2 nm, where the discs around an off-centre line are hardly larger than the core, the cost bound becomes too weak to decide. The rule does not cover defects inherited from the substrate, lines closer to the rim than the sampled range, which ends at 0.8R, or facets that concentrate stress. Nor does it treat kinetics: a barrier to forming dislocations may keep a wider pillar coherent even where a dislocation would lower its energy.

Values computed for the example and the checks

Two entries in this list should not be used as they stand. The height/diameter of 0.500 for 99% of the limit is only the point where the interpolation ends, at h = R, and the energy there is 98% of the limit. The 99% point lies near h = 0.6D. The height of 3.66 nm for R = 140 nm rests on a force interpolated below the flattest pillar in the table. Solving flatter pillars directly gives about 3.2 nm.

```
misfit f = 0.01 ; Poisson ratio = 0.22
shear modulus = 65 GPa; biaxial M = 203.3 GPa
Burgers length = 0.39 nm; core radius = 0.0975 nm
example radius = 10 nm; diameter = 20 nm
film stress M f = 2.033 GPa
trial decay length / R = 0.2827; = 2.83 nm
h (nm) | energy, bound, film (eV) | force/(mu f R^2)
  0.5 |    16.0    19.7     19.9 | 0.2770
  1.0 |    26.5    38.3     39.9 | 0.4817
  1.5 |    33.2    54.8     59.8 | 0.6205
  2.0 |    37.2    68.7     79.7 | 0.7064
  3.0 |    40.7    88.6    119.6 | 0.7773
  4.0 |    41.5   100.1    159.5 | 0.7883
  5.0 |    41.7   106.3    199.4 | 0.7882
  7.0 |    42.4   111.1    279.1 | 0.8030
 10.0 |    43.9   112.5    398.7 | 0.8402
 15.0 |    44.8   112.7    598.1 | 0.8646
 20.0 |    44.9   112.7    797.4 | 0.8670
 40.0 |    44.9   112.7   1594.8 | 0.8671
saturated energy/(mu f^2 R^3) = 1.1075
height/diameter for 90% of limit = 0.146
height/diameter for 95% of limit = 0.378
height/diameter for 99% of limit = 0.500
energy at h=D / limit = 0.99991
energy fraction above z=D = 2.3e-05
mesh and domain change: energy 0.27%, force 0.20%
shear/midplane force at h=R = 0.9915
R=10.0 nm, h=4R: gain 137 eV, cost bound 398 eV
R=70.0 nm, h=4R: gain 6726 eV, cost bound 4422 eV
largest gain/cost at R=10 nm = 0.517
safe radius = 35.0 nm; safe diameter = 70.0 nm
tightest case: h/R = 0.20, line offset/R = 0.0
safe thickness of a wide film = 2.90 nm
R=70.0 nm: central line excluded up to h=3.65 nm
R=140.0 nm: central line excluded up to h=3.66 nm
safe radius at misfit 0.005 = 89.6 nm
safe radius, core b/3 = 30.4 nm
safe radius, core b/6 = 41.1 nm
rough cubic c11, c12 = 166, 64 GPa; M(001) = 180.7 GPa
safe radius with force scaled to M(001) = 41.4 nm
rough expansion difference 1e-06 /K, cooling 600 K
thermal misfit / f = 0.060
safe radius with thermal misfit added = 32.2 nm
rough surface stress 1 N/m: (stress/R)/(M f) = 0.049
60-degree/edge gain-to-cost ratio (line energy) = 0.529
```
